# Facet Stress, Edge Relaxation and the Shchukin Criterion for Optimal Island Size: a program that tests the result

```python
"""
Result under test: a strained pyramid of base side L has the energy
    E(L) = -W L^3 + Gamma L^2 - eta L ln(L/b)
relative to a flat coherent film of equal volume. At fixed total volume a
finite size is the global optimum if Gamma < eta/(e b), and is metastable up to
2 eta exp(-3/2)/b. Above that E/V falls for ever with L (endless coarsening).

Symbols: mu, nu = shear modulus, Poisson ratio; C = (1-nu)/mu;
sigma0 = misfit stress; s = facet slope; dtau = facet minus wetting-layer
surface stress; a = edge cutoff; lam = short-range edge energy per base side;
A2, A3 = shape integrals of the unit pyramid; L0 = b sqrt(e).
Energies are in eV and lengths in nm. The pyramid is shallow.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# ---------- half-space response to a longitudinal traction wave ----------
x, z = sp.symbols("x z", real=True)
k, m, T = sp.symbols("k m T", positive=True)
n = sp.symbols("n", real=True)
p0, p1, q0, q1 = sp.symbols("p0 p1 q0 q1")
ux = (p0 + p1*z)*sp.exp(-k*z)*sp.cos(k*x)
uz = (q0 + q1*z)*sp.exp(-k*z)*sp.sin(k*x)
div = sp.diff(ux, x) + sp.diff(uz, z)
eqx = (1-2*n)*(sp.diff(ux, x, 2)+sp.diff(ux, z, 2)) + sp.diff(div, x)
eqz = (1-2*n)*(sp.diff(uz, x, 2)+sp.diff(uz, z, 2)) + sp.diff(div, z)
bulk_x = sp.expand(sp.simplify(eqx*sp.exp(k*z)/sp.cos(k*x)))
bulk_z = sp.expand(sp.simplify(eqz*sp.exp(k*z)/sp.sin(k*x)))
shear = m*(sp.diff(ux, z)+sp.diff(uz, x))
normal = 2*m*(sp.diff(uz, z) + n/(1-2*n)*div)
bc_x = sp.simplify((-shear.subs(z, 0))/sp.cos(k*x)) - T
bc_z = sp.simplify(normal.subs(z, 0)/sp.sin(k*x))
equations = [bulk_x.coeff(z, j) for j in (0, 1)]
equations += [bulk_z.coeff(z, j) for j in (0, 1)] + [bc_x, bc_z]
solutions = sp.solve(equations, [p0, p1, q0, q1], dict=True)
assert len(solutions) == 1
assert sp.simplify(solutions[0][p0] - (1-n)*T/(m*k)) == 0

# ---------- shape integrals ----------
ash = np.arcsinh(1.0)
A2 = (np.sqrt(2)-1)*(1+ash)/np.pi
A3 = A2/3
c1 = 2 + ash - np.sqrt(2) - np.log(2)


def edge_potential(distance, y):
    return np.arcsinh((0.5-y)/distance) + np.arcsinh((0.5+y)/distance)


A2_num = dblquad(
    lambda y, xx: (edge_potential(0.5-xx, y)
                   - edge_potential(0.5+xx, y))/np.pi,
    0, 0.5, lambda xx: -xx, lambda xx: xx, epsabs=1e-8, epsrel=1e-8)[0]
assert abs(A2_num-A2) < 1e-6

# Midpoint Fourier sums; finite spacing leaves only weak image interactions.
dk = 2*np.pi/20
kk = (np.arange(1800)+0.5)*dk
kx, ky = kk[:, None], kk[None, :]
kabs = np.sqrt(kx**2+ky**2)
square_ft = np.sinc(kx/(2*np.pi))*np.sinc(ky/(2*np.pi))
pyramid_ft = (np.sinc((kx-ky)/(2*np.pi))
              - np.sinc((kx+ky)/(2*np.pi)))/(kx*ky)

# Check the pyramid transform against its defining area integral.
grid = (np.arange(800)+0.5)/800 - 0.5
gx, gy = grid[:, None], grid[None, :]
height = 0.5-np.maximum(abs(gx), abs(gy))
direct_ft = np.sum(height*np.cos(kk[12]*gx)*np.cos(kk[5]*gy))/800**2
assert abs(direct_ft-pyramid_ft[12, 5]) < 1e-5

weight = 2*dk**2/(4*np.pi**2)
A3_num = weight*np.sum(kabs*pyramid_ft**2)
assert abs(A3_num-A3) < 1e-4
edge_results = []
for cutoff in (0.05, 0.10):
    numeric = weight*np.sum(kabs*np.exp(-kabs*cutoff)*square_ft**2)
    asymptotic = 2/np.pi*(np.log(1/cutoff)-c1)
    # The softened line has the known first finite-width term 2*cutoff/pi.
    assert abs(numeric-asymptotic-2*cutoff/np.pi) < 2e-3
    edge_results.append((cutoff, numeric, asymptotic))

# ---------- model parameters ----------
mu, nu, misfit, s = 300.0, 0.3, -0.04, 0.2
tau0, S, tau_w, gamma_w = 3.0, 25.0, 11.0, 7.0
a, lam = 0.5, 0.3
em = 2*misfit
C = (1-nu)/mu
sigma0 = 2*mu*(1+nu)/(1-nu)*misfit
tau_f = tau0+S*em
dtau = tau_f-tau_w
facet_shift = tau0*em+0.5*S*em**2
W = C*sigma0**2*s**2*A3
mean_strain = -2*C*sigma0*s*A2
relax_shift = dtau*mean_strain
eta = 2*C*dtau**2/np.pi
b = a*np.exp(c1+lam/eta)
L0 = b*np.sqrt(np.e)
stable_limit = eta/(np.e*b)
meta_limit = 2*eta*np.exp(-1.5)/b

# Mean base strain from the full surface Green tensor, integrated on an edge.
ng = 1600
grid = (np.arange(ng)+0.5)/ng-0.5
gx, gy = grid[:, None], grid[None, :]
ax, ay = abs(gx), abs(gy)
tie = np.isclose(ax, ay, atol=1e-12, rtol=0)
fx = -sigma0*s*np.sign(gx)*np.where(tie, 0.5, ax > ay)
fy = -sigma0*s*np.sign(gy)*np.where(tie, 0.5, ay > ax)
d, lo, hi = 0.5-gx, -0.5-gy, 0.5-gy
rlo, rhi = np.sqrt(d**2+lo**2), np.sqrt(d**2+hi**2)
edge_u = (1-nu)*fx*(np.arcsinh(hi/d)-np.arcsinh(lo/d))
edge_u += nu*(fx*(hi/rhi-lo/rlo)+fy*(d/rlo-d/rhi))
mean_strain_num = 4*np.sum(edge_u)/ng**2/(2*np.pi*mu)
assert abs(mean_strain_num/mean_strain-1) < 3e-3


# ---------- island energy and optimum ----------
def gamma_total(gamma0):
    return ((gamma0+facet_shift)*np.sqrt(1+s*s)
            - gamma_w+relax_shift)


def island_energy(L, Gamma):
    edge_relaxation = -C*dtau**2*(2*L/np.pi)*(np.log(L/a)-c1)
    return -W*L**3+Gamma*L**2+edge_relaxation+lam*L


def excess_density(L, Gamma):
    return (island_energy(L, Gamma)+W*L**3)/(s*L**3/6)


def optimum(Gamma, branch=0):
    argument = -Gamma*L0/(2*eta)
    return L0*np.exp(-lambertw(argument, branch).real)


# Threshold searches use the energy curve, not the stationarity formula.
sizes = np.geomspace(0.5*b, 20*b, 6001)
stable_num = brentq(lambda G: np.min(excess_density(sizes, G)),
                    0.2*stable_limit, 2*stable_limit)
assert abs(stable_num/stable_limit-1) < 1e-5
low, high = 0.5*meta_limit, 2*meta_limit
for _ in range(45):
    middle = (low+high)/2
    if np.any(np.diff(excess_density(sizes, middle)) > 0):
        low = middle
    else:
        high = middle
meta_num = (low+high)/2
assert abs(meta_num/meta_limit-1) < 1e-4

cases = []
for gamma0 in (7.12, 7.13, 7.1325, 7.14):
    Gamma = gamma_total(gamma0)
    if Gamma < meta_limit:
        Lstar = optimum(Gamma)
        found = minimize_scalar(
            lambda q: excess_density(np.exp(q), Gamma),
            bounds=(np.log(0.5*b), np.log(np.e*L0)), method="bounded",
            options={"xatol": 1e-10})
        assert abs(np.exp(found.x)/Lstar-1) < 1e-5
        excess = excess_density(Lstar, Gamma)
        assert (excess < 0) == (Gamma < stable_limit)
        pair = sum(island_energy(Lstar*(1+t)**(1/3), Gamma)
                   for t in (-0.1, 0.1))
        exchange_cost = pair-2*island_energy(Lstar, Gamma)
        assert exchange_cost > 0
        state = "stable" if excess < 0 else "metastable"
        cases.append((gamma0, Gamma, state, Lstar, excess, exchange_cost))
    else:
        assert np.all(np.diff(excess_density(sizes, Gamma)) < 0)
        cases.append((gamma0, Gamma, "coarsening", None, None, None))
assert [row[2] for row in cases] == [
    "stable", "stable", "metastable", "coarsening"]

main_gamma0, main_Gamma, _, main_L, main_excess, _ = cases[1]
Lmax = optimum(main_Gamma, -1)
found = minimize_scalar(
    lambda q: -excess_density(np.exp(q), main_Gamma),
    bounds=(np.log(np.e*L0), np.log(100*L0)), method="bounded",
    options={"xatol": 1e-10})
assert abs(np.exp(found.x)/Lmax-1) < 1e-5

# Without edge stress contrast, negative Gamma and positive edge energy suffice.
test_Gamma = -0.02
found = minimize_scalar(
    lambda q: test_Gamma*np.exp(-q)+lam*np.exp(-2*q),
    bounds=(0, 8), method="bounded", options={"xatol": 1e-10})
no_log_L = -2*lam/test_Gamma
assert abs(np.exp(found.x)/no_log_L-1) < 1e-5

# ---------- output ----------
print(f"A2: formula {A2:.6f}, quadrature {A2_num:.6f} (dimensionless)")
print(f"A3: formula {A3:.6f}, Fourier {A3_num:.6f} (dimensionless)")
print(f"edge constant c1 = {c1:.6f} (dimensionless)")
for cutoff, numeric, asymptotic in edge_results:
    print(f"a/L={cutoff:.2f}: edge integral/L {numeric:.5f}, "
          f"log formula {asymptotic:.5f}")
print(f"mu = {mu:.1f} eV/nm^3; nu = {nu:.2f}; slope s = {s:.2f}")
print(f"misfit strain = {misfit:.3f}; areal strain = {em:.3f}")
print(f"facet tau0 = {tau0:.2f} eV/nm^2; S = {S:.2f} eV/nm^2")
print(f"wetting layer: gamma_w = {gamma_w:.2f}, "
      f"tau_w = {tau_w:.2f} eV/nm^2")
print(f"cutoff a = {a:.2f} nm; edge energy lambda = {lam:.2f} eV/nm")
print(f"C = {C:.7f} nm^3/eV; sigma0 = {sigma0:.4f} eV/nm^3")
print(f"strained facet stress = {tau_f:.4f} eV/nm^2")
print(f"surface-stress contrast dtau = {dtau:.4f} eV/nm^2")
print(f"facet-energy shift by strain = {facet_shift:.5f} eV/nm^2")
print(f"mean base relaxation: formula {mean_strain:.6f}, "
      f"Green tensor {mean_strain_num:.6f}")
print(f"relaxation shift of Gamma = {relax_shift:.6f} eV/nm^2")
print(f"bulk coefficient W = {W:.6f} eV/nm^3")
print(f"eta = {eta:.6f} eV/nm; lambda/eta = {lam/eta:.4f}")
print(f"b = {b:.4f} nm; L0 = {L0:.4f} nm; e*b = {np.e*b:.4f} nm")
print(f"stable limit: formula {stable_limit:.7f}, "
      f"search {stable_num:.7f} eV/nm^2")
print(f"metastable limit: formula {meta_limit:.7f}, "
      f"search {meta_num:.7f} eV/nm^2")
to_mJ = constants.e/1e-18*1000
print(f"stable limit converted = {stable_limit*to_mJ:.4f} mJ/m^2")
for gamma0, Gamma, state, Lstar, excess, cost in cases:
    print(f"gamma0={gamma0:.4f}, Gamma={Gamma:.6f} eV/nm^2: {state}")
    if Lstar is not None:
        print(f"  L*={Lstar:.4f} nm; excess E/V={excess:.6e} eV/nm^3")
        print(f"  excess per island={excess*s*Lstar**3/6:.5f} eV; "
              f"10% exchange cost={cost:.6f} eV")
bohr_nm = constants.physical_constants["Bohr radius"][0]*1e9
print(f"main case: gamma0 = {main_gamma0:.4f} eV/nm^2")
print(f"main L* = {main_L/bohr_nm:.2f} bohr; "
      f"height = {s*main_L/2:.4f} nm")
print(f"main volume = {s*main_L**3/6:.4f} nm^3; "
      f"g = {main_Gamma*L0/eta:.5f}")
print(f"main maximum of E/V at L = {Lmax:.4f} nm")
unstrained = main_gamma0*np.sqrt(1+s*s)-gamma_w
facet_only = (main_gamma0+facet_shift)*np.sqrt(1+s*s)-gamma_w
print(f"main Gamma without strain terms = {unstrained:.6f} eV/nm^2")
print(f"main Gamma with facet strain only = {facet_only:.6f} eV/nm^2")
reversed_Gamma = facet_only-relax_shift
assert reversed_Gamma > meta_limit
print(f"main Gamma with dtau reversed = {reversed_Gamma:.6f} eV/nm^2")
print(f"no-log check: Gamma={test_Gamma:.3f} eV/nm^2, "
      f"L*={no_log_L:.3f} nm")
print("OK")
```

It prints:

```
A2: formula 0.248056, quadrature 0.248056 (dimensionless)
A3: formula 0.082685, Fourier 0.082684 (dimensionless)
edge constant c1 = 0.774013 (dimensionless)
a/L=0.05: edge integral/L 1.44618, log formula 1.41439
a/L=0.10: edge integral/L 1.03653, log formula 0.97312
mu = 300.0 eV/nm^3; nu = 0.30; slope s = 0.20
misfit strain = -0.040; areal strain = -0.080
facet tau0 = 3.00 eV/nm^2; S = 25.00 eV/nm^2
wetting layer: gamma_w = 7.00, tau_w = 11.00 eV/nm^2
cutoff a = 0.50 nm; edge energy lambda = 0.30 eV/nm
C = 0.0023333 nm^3/eV; sigma0 = -44.5714 eV/nm^3
strained facet stress = 1.0000 eV/nm^2
surface-stress contrast dtau = -10.0000 eV/nm^2
facet-energy shift by strain = -0.16000 eV/nm^2
mean base relaxation: formula 0.010319, Green tensor 0.010313
relaxation shift of Gamma = -0.103191 eV/nm^2
bulk coefficient W = 0.015331 eV/nm^3
eta = 0.148545 eV/nm; lambda/eta = 2.0196
b = 8.1699 nm; L0 = 13.4699 nm; e*b = 22.2082 nm
stable limit: formula 0.0066887, search 0.0066887 eV/nm^2
metastable limit: formula 0.0081138, search 0.0081138 eV/nm^2
stable limit converted = 1.0717 mJ/m^2
gamma0=7.1200, Gamma=-0.005356 eV/nm^2: stable
  L*=11.0391 nm; excess E/V=-2.556231e-02 eV/nm^3
  excess per island=-1.14625 eV; 10% exchange cost=0.004379 eV
gamma0=7.1300, Gamma=0.004842 eV/nm^2: stable
  L*=18.0883 nm; excess E/V=-2.794825e-03 eV/nm^3
  excess per island=-0.55135 eV; 10% exchange cost=0.004223 eV
gamma0=7.1325, Gamma=0.007391 eV/nm^2: metastable
  L*=25.2395 nm; excess E/V=8.950733e-04 eV/nm^3
  excess per island=0.47971 eV; 10% exchange cost=0.003113 eV
gamma0=7.1400, Gamma=0.015040 eV/nm^2: coarsening
main case: gamma0 = 7.1300 eV/nm^2
main L* = 341.82 bohr; height = 1.8088 nm
main volume = 197.2742 nm^3; g = 0.43907
main maximum of E/V at L = 146.3843 nm
main Gamma without strain terms = 0.271202 eV/nm^2
main Gamma with facet strain only = 0.108033 eV/nm^2
main Gamma with dtau reversed = 0.211224 eV/nm^2
no-log check: Gamma=-0.020 eV/nm^2, L*=30.000 nm
OK
```
